# Electrocaloric temperature change of a hafnia ferroelectric from its pyroelectric coefficient: a program that tests the result

```python
# Result under test: the adiabatic electrocaloric temperature change is
#   |dT| = T |p| dE / C   for constant pyroelectric coefficient p.
# T: temperature (K); p = (dP/dT) at fixed field (C/m^2/K), negative here;
# E: field along the polarization P (V/m); C: heat capacity at fixed
# field per volume (J/m^3/K). G(T,E): free energy per volume.
# A Landau model, G = lattice + a0 (T-T0) P^2/2 + b P^4/4 - E P,
# tests the thermodynamics and sizes the error of taking p constant.
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

MV_CM = 1e8          # V/m in one MV/cm
UC_CM2 = 1e-2        # C/m^2 in one uC/cm^2

# Data of the exercise
T1 = 300.0
p = -50e-6
field = 1.0 * MV_CM
C = 2.7e6

# Rough typical values for a hafnium-zirconium oxide film capacitor
P_rem = 20 * UC_CM2
chi_rel = 30.0
E_coercive = 1.0 * MV_CM
E_breakdown = 4.0 * MV_CM
thickness = 10e-9
kappa = 1.0          # thermal conductivity, W/m/K
C_electrode = 3.0e6
d_electrode = 10e-9  # each of two electrodes
J_leak = 1e-2        # A/m^2, equal to 1e-6 A/cm^2
ramp_time = 1e-9
T_hot = 358.0


def entropy(G, T, E, h=0.5):
    """Entropy from its definition, S = -dG/dT at fixed field."""
    return -(G(T + h, E) - G(T - h, E)) / (2 * h)


def adiabatic_change(G, E):
    """Temperature change that keeps the entropy at its zero-field value."""
    S1 = entropy(G, T1, 0.0)
    T2 = brentq(lambda T: entropy(G, T, E) - S1, T1 - 5, T1 + 5, xtol=1e-11)
    return T2 - T1


# ---- Material with constant p: formula against entropy balance ----
def G_constant_p(T, E):
    lattice = -C * T * (np.log(T / T1) - 1)
    chi = chi_rel * epsilon_0
    return lattice - (P_rem + p * (T - T1)) * E - chi * E**2 / 2


exponent = abs(p) * field / C
dT_linear = T1 * exponent
dT_exponential = T1 * np.expm1(exponent)
dT_balance = adiabatic_change(G_constant_p, field)
assert abs(dT_balance / dT_exponential - 1) < 1e-5
assert abs(dT_balance / dT_linear - 1) < exponent
assert abs(dT_balance - 0.56) < 0.005   # the value claimed in the exercise

# ---- Landau model fixed by P_rem, p and susceptibility at T1 ----
T0 = T1 + P_rem / (2 * abs(p))
a_size = 1 / (2 * chi_rel * epsilon_0)
a0 = a_size / (T0 - T1)
b = a_size / P_rem**2
C_lattice = C - T1 * a0 * P_rem * abs(p)


def polarization(T, E):
    """Upper branch of a0 (T-T0) P + b P^3 = E, by Newton from above."""
    a = a0 * (T - T0)
    P = 2 * P_rem
    for _ in range(100):
        step = (a * P + b * P**3 - E) / (a + 3 * b * P**2)
        P -= step
        if abs(step) < 1e-15:
            break
    return P


def G_landau(T, E):
    P = polarization(T, E)
    lattice = -C_lattice * T * (np.log(T / T1) - 1)
    return lattice + a0 * (T - T0) * P**2 / 2 + b * P**4 / 4 - E * P


def pyro_formula(T, E):
    P = polarization(T, E)
    return -a0 * P / (a0 * (T - T0) + 3 * b * P**2)


def pyro_numeric(T, E, h=0.5):
    return (polarization(T + h, E) - polarization(T - h, E)) / (2 * h)


def heat_capacity_numeric(T, E, h=1.0):
    dS = entropy(G_landau, T + h, E) - entropy(G_landau, T - h, E)
    return T * dS / (2 * h)


# The fitted parameters must return the three input properties
assert abs(polarization(T1, 0.0) / P_rem - 1) < 1e-9
assert abs(pyro_numeric(T1, 0.0) / p - 1) < 1e-5
chi_numeric = (polarization(T1, 1e5) - polarization(T1, -1e5)) / 2e5
assert abs(chi_numeric / (chi_rel * epsilon_0) - 1) < 1e-4
C_zero = heat_capacity_numeric(T1, 0.0)
C_field = heat_capacity_numeric(T1, field)
assert abs(C_zero / C - 1) < 1e-4

# Maxwell relation and finite-field pyroelectric formula
for E in (0.0, 0.5 * field, field):
    dS_dE = (entropy(G_landau, T1, E + 1e5)
             - entropy(G_landau, T1, E - 1e5)) / 2e5
    assert abs(dS_dE / pyro_numeric(T1, E) - 1) < 1e-5
    assert abs(pyro_formula(T1, E) / pyro_numeric(T1, E) - 1) < 1e-5

# Small fields: size and sign of the adiabatic slope
for E in (1e5, -1e5):
    assert abs(adiabatic_change(G_landau, E) / (-T1 * p * E / C) - 1) < 1e-3


# Full field: entropy balance against integration of dT/dE = -T p / C
def adiabatic_slope(E, y):
    T = y[0]
    p_here = pyro_formula(T, E)
    C_here = C_lattice - T * a0 * polarization(T, E) * p_here
    return [-T * p_here / C_here]


path = solve_ivp(adiabatic_slope, (0, field), [T1], rtol=1e-9, atol=1e-10)
dT_landau = adiabatic_change(G_landau, field)
assert path.success
assert abs((path.y[0, -1] - T1) / dT_landau - 1) < 1e-4
assert abs(pyro_numeric(T1, field)) < abs(p)
assert 0 < dT_landau < dT_linear
p_mean = (entropy(G_landau, T1, field) - entropy(G_landau, T1, 0)) / field

# ---- Hysteresis heat of one polarization reversal ----
E_fold = 2 * a_size * P_rem / (3 * np.sqrt(3))
fold = minimize_scalar(lambda P: -a_size * P + b * P**3,
                       bounds=(0, P_rem), method="bounded")
assert abs(-fold.fun / E_fold - 1) < 1e-6
half_loop = quad(lambda E: polarization(T1, E), -E_fold, E_fold,
                 limit=100)[0]
rectangle = 2 * P_rem * E_fold
assert abs(half_loop / rectangle - 1) < 0.05   # area is close to the rectangle's
dT_reversal = 2 * P_rem * E_coercive / C

# ---- Heat loss from a film between two ideal heat sinks ----
n = 199
dx = thickness / (n + 1)
laplace = (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)) / dx**2
tau = thickness**2 * C / (np.pi**2 * kappa)
tau_numeric = C / (kappa * np.linalg.eigvalsh(laplace)[0])
assert abs(tau_numeric / tau - 1) < 1e-3
heating = C * dT_linear / ramp_time
dT_ramp = heating * thickness**2 / (8 * kappa)
profile = np.linalg.solve(kappa * laplace, np.full(n, heating))
assert abs(profile.max() / dT_ramp - 1) < 1e-3
assert tau < 0.1 * ramp_time   # steady heating is a fair picture

# ---- Heat shared with two electrodes in an insulated stack ----
film_heat = C * thickness
dT_shared = dT_linear * film_heat / (film_heat
                                     + 2 * C_electrode * d_electrode)
cell = 1e-9
n_film, n_el = round(thickness / cell), round(d_electrode / cell)
caps = np.r_[np.full(n_el, C_electrode), np.full(n_film, C),
             np.full(n_el, C_electrode)]
start = np.r_[np.zeros(n_el), np.full(n_film, dT_linear), np.zeros(n_el)]
m = len(caps)
links = 2 * np.eye(m) - np.eye(m, k=1) - np.eye(m, k=-1)
links[0, 0] = links[-1, -1] = 1
final = expm(-kappa * links / cell**2 / caps[:, None] * 1e-8) @ start
assert np.allclose(final, dT_shared, rtol=1e-5)

# ---- Remaining estimates ----
leak_rate = J_leak * field / C
dT_hot = T_hot * exponent

print("EXERCISE, CONSTANT p")
print(f"Starting temperature: {T1:.0f} K")
print(f"Pyroelectric coefficient p: {p*1e6:.1f} uC/(m^2 K)")
print(f"Field change: {field/MV_CM:.2f} MV/cm = {field:.1e} V/m")
print(f"Heat capacity: {C/1e6:.2f} MJ/(m^3 K)")
print(f"Entropy change, magnitude: {abs(p)*field:.0f} J/(m^3 K)")
print(f"Heat T|p|dE: {T1*abs(p)*field/1e6:.3f} MJ/m^3")
print(f"Exponent |p|dE/C: {exponent:.6f} (no unit)")
print(f"Temperature change, linear formula: {dT_linear:.4f} K")
print(f"Temperature change, exponential formula: {dT_exponential:.4f} K")
print(f"Temperature change, entropy balance: {dT_balance:.4f} K")
print("LANDAU MODEL, ROUGH HAFNIUM-ZIRCONIUM OXIDE VALUES")
print(f"Remanent polarization: {P_rem/UC_CM2:.1f} uC/cm^2")
print(f"Relative susceptibility: {chi_rel:.0f} (no unit)")
print(f"Extrapolated T0: {T0:.0f} K")
print(f"a0: {a0:.4e} V m/(C K)")
print(f"b: {b:.4e} V m^5/C^3")
print(f"Polarization at full field: "
      f"{polarization(T1, field)/UC_CM2:.2f} uC/cm^2")
print(f"p at full field: {pyro_numeric(T1, field)*1e6:.2f} uC/(m^2 K)")
print(f"Field-averaged p at 300 K: {p_mean*1e6:.2f} uC/(m^2 K)")
print(f"Temperature change, Landau isentrope: {dT_landau:.4f} K")
print(f"Constant-p excess over Landau: {100*(dT_linear/dT_landau-1):.1f} %")
print(f"Heat capacity shift with field: {100*(C_field/C_zero-1):.4f} %")
print(f"Landau intrinsic coercive field: {E_fold/MV_CM:.3f} MV/cm")
print(f"Landau half loop / rectangle: {half_loop/rectangle:.4f} (no unit)")
print("NEGLECTED EFFECTS, ROUGH INPUTS")
print(f"Coercive field of film: {E_coercive/MV_CM:.1f} MV/cm")
print(f"Heating by one reversal: {dT_reversal:.1f} K")
print(f"Film thickness: {thickness*1e9:.0f} nm")
print(f"Voltage across film: {field*thickness:.2f} V")
print(f"Thermal conductivity: {kappa:.1f} W/(m K)")
print(f"Thermal decay time, ideal sinks: {tau*1e12:.1f} ps")
print(f"Field ramp time: {ramp_time*1e9:.1f} ns")
print(f"Mid-plane rise during ramp, ideal sinks: {dT_ramp:.4f} K")
print(f"Each electrode thickness: {d_electrode*1e9:.0f} nm")
print(f"Electrode heat capacity: {C_electrode/1e6:.1f} MJ/(m^3 K)")
print(f"Final even rise of film and two electrodes: {dT_shared:.3f} K")
print(f"Leakage current density: {J_leak*1e-4:.1e} A/cm^2")
print(f"Leakage heating rate, no heat loss: {leak_rate:.3f} K/s")
print(f"Breakdown field: {E_breakdown/MV_CM:.1f} MV/cm")
print(f"Applied / breakdown field: {field/E_breakdown:.2f} (no unit)")
print(f"Hot operating temperature: {T_hot:.0f} K")
print(f"Linear formula there, same p and C: {dT_hot:.3f} K")
print("checks complete")
```

Output:

```
EXERCISE, CONSTANT p
Starting temperature: 300 K
Pyroelectric coefficient p: -50.0 uC/(m^2 K)
Field change: 1.00 MV/cm = 1.0e+08 V/m
Heat capacity: 2.70 MJ/(m^3 K)
Entropy change, magnitude: 5000 J/(m^3 K)
Heat T|p|dE: 1.500 MJ/m^3
Exponent |p|dE/C: 0.001852 (no unit)
Temperature change, linear formula: 0.5556 K
Temperature change, exponential formula: 0.5561 K
Temperature change, entropy balance: 0.5561 K
LANDAU MODEL, ROUGH HAFNIUM-ZIRCONIUM OXIDE VALUES
Remanent polarization: 20.0 uC/cm^2
Relative susceptibility: 30 (no unit)
Extrapolated T0: 2300 K
a0: 9.4117e+05 V m/(C K)
b: 4.7059e+10 V m^5/C^3
Polarization at full field: 22.26 uC/cm^2
p at full field: -40.98 uC/(m^2 K)
Field-averaged p at 300 K: -44.93 uC/(m^2 K)
Temperature change, Landau isentrope: 0.4996 K
Constant-p excess over Landau: 11.2 %
Heat capacity shift with field: -0.0092 %
Landau intrinsic coercive field: 1.449 MV/cm
Landau half loop / rectangle: 0.9743 (no unit)
NEGLECTED EFFECTS, ROUGH INPUTS
Coercive field of film: 1.0 MV/cm
Heating by one reversal: 14.8 K
Film thickness: 10 nm
Voltage across film: 1.00 V
Thermal conductivity: 1.0 W/(m K)
Thermal decay time, ideal sinks: 27.4 ps
Field ramp time: 1.0 ns
Mid-plane rise during ramp, ideal sinks: 0.0188 K
Each electrode thickness: 10 nm
Electrode heat capacity: 3.0 MJ/(m^3 K)
Final even rise of film and two electrodes: 0.172 K
Leakage current density: 1.0e-06 A/cm^2
Leakage heating rate, no heat loss: 0.370 K/s
Breakdown field: 4.0 MV/cm
Applied / breakdown field: 0.25 (no unit)
Hot operating temperature: 358 K
Linear formula there, same p and C: 0.663 K
checks complete
```
